# Energy relaxation time of hot electrons from a steady power balance: test program

```python
"""Energy relaxation time of hot electrons from a steady energy balance.

Result under test (3D, nondegenerate, parabolic band, drift energy neglected):
    tau_E = (3/2) k (Te - TL) / (e F v)
Te, TL : electron and lattice temperature (K);  F : field (V/m)
v      : drift velocity (m/s);  k : Boltzmann constant;  e : elementary charge
The balance is tested by a Monte Carlo simulation with known collision times.
Further parts size the effects that the formula leaves out.
Energies are in eV and times in s unless a name or comment says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gammaincc

e, hbar, m0 = const.e, const.hbar, const.m_e
kB = const.k / e                       # eV/K

# Given data
Te, TL = 2000.0, 300.0
F = 100e3 * 100                        # 100 kV/cm in V/m
v = 1.5e7 / 100                        # 1.5e7 cm/s in m/s

# Rough secondary parameters, typical of gallium nitride
mass_ratio, gap, phonon = 0.20, 3.4, 0.092
density = 1e17 * 1e6                   # m^-3
valley_gap, valley_mass, valley_count = 1.3, 0.40, 6
breakdown_field = 3.3e8                # V/m
heat_capacity = 3.0                    # J/(cm^3 K)
phonon_life = 1e-12                    # s
m = mass_ratio * m0


def relaxation_time(T_el, T_lat, field, drift):
    return 1.5 * kB * (T_el - T_lat) / (field * drift)


power = F * v                          # eV/s per electron
excess = 1.5 * kB * (Te - TL)
tau = relaxation_time(Te, TL, F, v)


# Mean thermal energy in units of kT, by quadrature over the density of states
def mean_over_kT(dos_power):
    top = quad(lambda x: x**(dos_power + 1) * np.exp(-x), 0, 60)[0]
    return top / quad(lambda x: x**dos_power * np.exp(-x), 0, 60)[0]


mean3d, mean2d = mean_over_kT(0.5), mean_over_kT(0.0)
assert abs(mean3d - 1.5) < 1e-6 and abs(mean2d - 1.0) < 1e-6
tau_2d = mean2d * kB * (Te - TL) / power

# Monte Carlo: free flights in the field, ended by either an elastic collision
# (random new direction) or a collision that resets to the lattice Maxwellian.
# The total rate is constant, so averages just before collisions are time averages.
rng = np.random.default_rng(7)
mc_tau_E, mc_tau_elastic = 0.150e-12, 0.020e-12
mc_tau_m = 1 / (1 / mc_tau_E + 1 / mc_tau_elastic)
reset_probability = mc_tau_m / mc_tau_E
thermal_speed = np.sqrt(const.k * TL / m)
count, burn_in, sampled = 100_000, 110, 100
vel = thermal_speed * rng.standard_normal((3, count))
sum_vx = sum_v2 = 0.0
for step in range(burn_in + sampled):
    vel[0] += e * F / m * rng.exponential(mc_tau_m, count)
    speed2 = np.sum(vel**2, axis=0)
    if step >= burn_in:
        sum_vx += vel[0].mean()
        sum_v2 += speed2.mean()
    normal = rng.standard_normal((3, count))
    scale = np.sqrt(speed2 / np.sum(normal**2, axis=0))
    scale[rng.random(count) < reset_probability] = thermal_speed
    vel = normal * scale
mc_v, mc_v2 = sum_vx / sampled, sum_v2 / sampled
mc_Te = m * (mc_v2 - mc_v**2) / (3 * const.k)
mc_thermal_only = relaxation_time(mc_Te, TL, F, mc_v)
mc_full = (0.5 * m * mc_v2 / e - 1.5 * kB * TL) / (F * mc_v)
assert abs(mc_full / mc_tau_E - 1) < 0.01          # sampling error about 0.2 %
assert abs((mc_tau_E - mc_thermal_only) / (mc_tau_m / 2) - 1) < 0.15  # small difference

# Drift energy for the given data
tau_m = m * v / (e * F)
drift_energy = 0.5 * m * v**2 / e
tau_drift = (excess + drift_energy) / power
assert abs((tau_drift - tau) / (tau_m / 2) - 1) < 1e-9

# Sensitivity to the data: finite differences against the logarithmic formula
h = 1e-4
sens = [(relaxation_time(Te * (1 + a * h), TL, F * (1 + b * h), v * (1 + c * h))
         / tau - 1) / h for a, b, c in ((1, 0, 0), (0, 1, 0), (0, 0, 1))]
assert np.allclose(sens, [Te / (Te - TL), -1, -1], atol=1e-3)
spread = 0.10 * np.sqrt(np.sum(np.square(sens)))

# Illustrative activated loss law, amplitude set by the steady balance
theta = phonon / kB
amplitude = power / (np.exp(-theta / Te) - np.exp(-theta / TL))


def loss(T):
    return amplitude * (np.exp(-theta / T) - np.exp(-theta / TL))


def evolve(T_start, input_power, t_end_ps, events=None):
    return solve_ivp(lambda t, y: (input_power - loss(y)) * 1e-12 / (1.5 * kB),
                     (0, t_end_ps), [T_start], rtol=1e-10, atol=1e-9, events=events)


slope = amplitude * theta / Te**2 * np.exp(-theta / Te)
tau_small = 1.5 * kB / slope
final = evolve(Te + 1.0, power, 0.3).y[0, -1]
assert abs(-0.3e-12 / np.log(final - Te) / tau_small - 1) < 0.01
short = 1e-4                                        # ps
drop = Te - evolve(Te, 0.0, short).y[0, -1]
assert abs((Te - TL) * short * 1e-12 / drop / tau - 1) < 0.01


def reached(t, y):
    return y[0] - TL - (Te - TL) / np.e


tau_1e = evolve(Te, 0.0, 3.0, reached).t_events[0][0]   # ps

# Nonparabolic band w(1 + alpha w) = p^2/2m, two-band estimate of alpha
alpha = (1 - mass_ratio)**2 / gap


def nonparabolic_mean(T):
    a = alpha * kB * T

    def weight(x):
        return np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x) * np.exp(-x)
    return kB * T * quad(lambda x: x * weight(x), 0, 60)[0] / quad(weight, 0, 60)[0]


first_order = 2.5 * alpha * kB * TL
assert abs((nonparabolic_mean(TL) / (1.5 * kB * TL) - 1) / first_order - 1) < 0.05
tau_np = (nonparabolic_mean(Te) - nonparabolic_mean(TL)) / power


# Degeneracy: Fermi-Dirac mean energy at fixed density
def band_density(T):
    return 2 * (m * const.k * T / (2 * np.pi * hbar**2))**1.5


def fermi_integral(j, eta):
    return quad(lambda x: x**j * expit(eta - x), 0, 80, limit=200)[0]


def fermi_mean(n, T):
    target = n / band_density(T) * np.sqrt(np.pi) / 2
    eta = brentq(lambda z: np.log(fermi_integral(0.5, z) / target), -20, 20)
    return kB * T * fermi_integral(1.5, eta) / fermi_integral(0.5, eta)


ratio = fermi_mean(density, TL) / (1.5 * kB * TL)
assert abs(ratio - 1 - density / (2**2.5 * band_density(TL))) < 1e-4
tau_fd = (fermi_mean(density, Te) - fermi_mean(density, TL)) / power
dense = 100 * density
tau_fd_dense = (fermi_mean(dense, Te) - fermi_mean(dense, TL)) / power

# Upper valleys in equilibrium with the electrons at Te
population = (valley_count * (valley_mass / mass_ratio)**1.5
              * np.exp(-valley_gap / (kB * Te)))
valley_fraction = population / (1 + population)
valley_energy = valley_fraction * valley_gap


def two_valley_moment(p):
    kT = kB * Te
    lower = quad(lambda x: (x * kT)**p * np.sqrt(x) * np.exp(-x), 0, 60)[0]
    upper = quad(lambda x: (valley_gap + x * kT)**p * np.sqrt(x)
                 * np.exp(-x - valley_gap / kT), 0, 60)[0]
    return lower + valley_count * (valley_mass / mass_ratio)**1.5 * upper


direct = two_valley_moment(1) / two_valley_moment(0) - 1.5 * kB * Te
assert abs(direct / valley_energy - 1) < 1e-4
tau_valley = (excess + valley_energy) / power

# Heated optical phonons: excess quanta assumed evenly shared by modes up to q
# (polar coupling favours small wave numbers and makes some modes much hotter)
k_thermal = np.sqrt(2 * m * 1.5 * const.k * Te) / hbar
n_cold = 1 / np.expm1(phonon / (kB * TL))


def phonon_temperature(q):
    extra = density * power * phonon_life / phonon / (q**3 / (6 * np.pi**2))
    return theta / np.log1p(1 / (n_cold + extra))


T_ph_wide, T_ph_narrow = phonon_temperature(2 * k_thermal), phonon_temperature(k_thermal)

# Lattice heating, impact ionization, interband tunnelling
heat_density = density * 1e-6 * power * e           # W/cm^3
heating_ns = 10 * heat_capacity / heat_density * 1e9
above_gap = gammaincc(1.5, gap / (kB * Te))
width = gap / F
tunnel = 2 * width * quad(lambda s: np.sqrt(2 * m * gap * e * (1 - s)) / hbar, 0, 1)[0]
assert abs(tunnel / (4 * np.sqrt(2 * m) * (gap * e)**1.5 / (3 * hbar * e * F)) - 1) < 1e-5

total_shift = (tau_drift - tau) + (tau_np - tau) + (tau_fd - tau) + (tau_valley - tau)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


ps = 1e12
show("Electron temperature", Te, "K")
show("Lattice temperature", TL, "K")
show("Field", F / 1e5, "kV/cm")
show("Drift velocity", v * 100, "cm/s")
show("Boltzmann constant", kB, "eV/K", ".6g")
show("Excess thermal energy", excess, "eV")
show("Power gained per electron", power, "eV/s")
show("RESULT tau_E", tau * ps, "ps")
show("RESULT tau_E", tau, "s")
show("tau_E for one 2D subband, nondegenerate", tau_2d * ps, "ps")
show("Mean drift distance in tau_E", v * tau * 1e9, "nm")
show("MC input energy time", mc_tau_E * ps, "ps")
show("MC input elastic time", mc_tau_elastic * ps, "ps")
show("MC drift velocity", mc_v * 100, "cm/s")
show("MC electron temperature", mc_Te, "K")
show("MC inferred, thermal energy only", mc_thermal_only * ps, "ps")
show("MC inferred, with drift energy", mc_full * ps, "ps")
show("Effective mass", mass_ratio, "m0")
show("Momentum relaxation time", tau_m * 1e15, "fs")
show("Drift energy", drift_energy, "eV")
show("tau_E with drift energy", tau_drift * ps, "ps")
show("Sensitivity to Te", sens[0], "% per %", ".3f")
show("Spread for 10 % errors in Te, F, v", 100 * spread, "%", ".1f")
show("Phonon energy", phonon * 1000, "meV")
show("Loss law theta", theta, "K")
show("Loss law amplitude A", amplitude, "eV/s")
show("Small-disturbance time, loss law", tau_small * ps, "ps")
show("1/e cooling time after switch-off, drift heat neglected", tau_1e, "ps")
show("Band gap", gap, "eV")
show("Nonparabolicity alpha", alpha, "1/eV", ".3f")
show("tau_E nonparabolic", tau_np * ps, "ps")
show("Density", density * 1e-6, "cm^-3")
show("Nc at lattice temperature", band_density(TL) * 1e-6, "cm^-3", ".3g")
show("tau_E Fermi-Dirac", tau_fd * ps, "ps")
show("Higher density", dense * 1e-6, "cm^-3")
show("tau_E Fermi-Dirac, higher density", tau_fd_dense * ps, "ps")
show("Upper valley energy", valley_gap, "eV")
show("Upper valley number", valley_count)
show("Upper valley mass", valley_mass, "m0")
show("Upper valley fraction", 100 * valley_fraction, "%", ".2f")
show("tau_E with upper valleys", tau_valley * ps, "ps")
show("Sum of four shifts at 1e17 cm^-3", total_shift * ps, "ps", ".3f")
show("tau_E with summed shifts", (tau + total_shift) * ps, "ps", ".3f")
show("Phonon lifetime, rough", phonon_life * ps, "ps")
show("Thermal wave number k", k_thermal * 1e-9, "1/nm", ".3f")
show("Phonon temperature, modes to 2k", T_ph_wide, "K", ".0f")
show("Phonon temperature, modes to k", T_ph_narrow, "K", ".0f")
show("Heat capacity, rough", heat_capacity, "J/(cm^3 K)")
show("Heat density", heat_density, "W/cm^3", ".3g")
show("Time for 10 K lattice heating", heating_ns, "ns", ".3g")
show("Breakdown field, rough", breakdown_field / 1e8, "MV/cm")
show("Field over breakdown field", F / breakdown_field, "", ".3f")
show("Maxwellian fraction above gap energy, parabolic band", above_gap, "", ".1e")
show("Tunnelling exponent, one-band barrier", tunnel, "", ".0f")
print("OK")
```

Printed output:

```
Electron temperature: 2000 K
Lattice temperature: 300 K
Field: 100 kV/cm
Drift velocity: 1.5e+07 cm/s
Boltzmann constant: 8.61733e-05 eV/K
Excess thermal energy: 0.2197 eV
Power gained per electron: 1.5e+12 eV/s
RESULT tau_E: 0.1465 ps
RESULT tau_E: 1.465e-13 s
tau_E for one 2D subband, nondegenerate: 0.09766 ps
Mean drift distance in tau_E: 21.97 nm
MC input energy time: 0.15 ps
MC input elastic time: 0.02 ps
MC drift velocity: 1.55e+07 cm/s
MC electron temperature: 1998 K
MC inferred, thermal energy only: 0.1416 ps
MC inferred, with drift energy: 0.1504 ps
Effective mass: 0.2 m0
Momentum relaxation time: 17.06 fs
Drift energy: 0.01279 eV
tau_E with drift energy: 0.155 ps
Sensitivity to Te: 1.176 % per %
Spread for 10 % errors in Te, F, v: 18.4 %
Phonon energy: 92 meV
Loss law theta: 1068 K
Loss law amplitude A: 2.689e+12 eV/s
Small-disturbance time, loss law: 0.3072 ps
1/e cooling time after switch-off, drift heat neglected: 0.1206 ps
Band gap: 3.4 eV
Nonparabolicity alpha: 0.188 1/eV
tau_E nonparabolic: 0.1593 ps
Density: 1e+17 cm^-3
Nc at lattice temperature: 2.24e+18 cm^-3
tau_E Fermi-Dirac: 0.1464 ps
Higher density: 1e+19 cm^-3
tau_E Fermi-Dirac, higher density: 0.1355 ps
Upper valley energy: 1.3 eV
Upper valley number: 6
Upper valley mass: 0.4 m0
Upper valley fraction: 0.89 %
tau_E with upper valleys: 0.1542 ps
Sum of four shifts at 1e17 cm^-3: 0.029 ps
tau_E with summed shifts: 0.175 ps
Phonon lifetime, rough: 1 ps
Thermal wave number k: 1.165 1/nm
Phonon temperature, modes to 2k: 320 K
Phonon temperature, modes to k: 429 K
Heat capacity, rough: 3 J/(cm^3 K)
Heat density: 2.4e+10 W/cm^3
Time for 10 K lattice heating: 1.25 ns
Breakdown field, rough: 3.3 MV/cm
Field over breakdown field: 0.030
Maxwellian fraction above gap energy, parabolic band: 1.4e-08
Tunnelling exponent, one-band barrier: 1915
OK
```
